# Charge deficit of the orbital-minimization density for non-orthonormal orbitals

## Question: the charge of the orbital-minimization density

I am working through an exercise on orbital minimization. For one spin channel there are \(N\) orbitals \(\psi_i\), not orthonormal, with overlap matrix \(S_{ij}=\langle\psi_i|\psi_j\rangle\). To avoid inverting \(S\), the method uses \(Q=2I-S\) in place of \(S^{-1}\) and defines

\[ \tilde n(\mathbf r)=\sum_{ij}\psi_i(\mathbf r)\,Q_{ij}\,\psi_j^*(\mathbf r). \]

I am asked to show that \(\int\tilde n\,d^3r=N-\mathrm{Tr}[(I-S)^2]\), and hence that incomplete orthonormality always loses electrons, at second order. Three things block me. If every orbital is normalized, each seems to hold one electron, so where can charge go? If an orbital has norm larger than one, why is charge not gained? And "second order" in what?

## Answer

The identity is exact, but "always" and "second order" each need a condition. I use atomic units and allow complex orbitals. \(N\) counts orbitals, and for now it also equals the number of electrons per spin; a closed shell has twice every charge below. Write \(\Delta=I-S\). Since \(S_{ji}=S_{ij}^*\), both \(S\) and \(\Delta\) are Hermitian.

### Where \(Q\) comes from

For linearly independent orbitals \(S^{-1}\) exists, and the correct density operator is \(P=\sum_{ij}|\psi_i\rangle (S^{-1})_{ij}\langle\psi_j|\). It is a projector, because the inner bracket in \(P^2\) is an overlap:

\[ P^2=\sum_{ijkl}|\psi_i\rangle (S^{-1})_{ij}S_{jk}(S^{-1})_{kl}\langle\psi_l| =\sum_{il}|\psi_i\rangle (S^{-1}SS^{-1})_{il}\langle\psi_l|=P. \]

To approximate \(S^{-1}\), define \(Q_K=\sum_{n=0}^{K}\Delta^n\) and multiply by \(S=I-\Delta\). All terms but the first and the last cancel in pairs:

\[ Q_KS=\sum_{n=0}^{K}\Delta^n-\sum_{n=1}^{K+1}\Delta^n=I-\Delta^{K+1}. \tag{1} \]

If \(s_k\) are the eigenvalues of \(S\), those of \(\Delta^{K+1}\) are \((1-s_k)^{K+1}\). They vanish as \(K\to\infty\) when \(0<s_k<2\), and then \(Q_K\to S^{-1}\). Your matrix is \(Q_1=I+\Delta=2I-S\).

### The charge

For any matrix \(W\), integrate the density term by term. The conjugated orbital is the bra, so \(\int\psi_i\psi_j^*\,d^3r=\langle\psi_j|\psi_i\rangle=S_{ji}\), and

\[ \int\sum_{ij}\psi_iW_{ij}\psi_j^*\,d^3r=\sum_{ij}W_{ij}S_{ji}=\mathrm{Tr}(WS). \tag{2} \]

The index order can matter for complex orbitals: writing \(W_{ji}\) would give \(\mathrm{Tr}(WS^{T})\), and \(S^T=S^*\) differs from \(S\) whenever some overlap is complex. With \(W=S^{-1}\), (2) gives \(\mathrm{Tr}\,I=N\), so the projector density \(n_P\) holds exactly \(N\) electrons. With \(W=Q\),

\[ QS=(I+\Delta)(I-\Delta)=I-\Delta+\Delta-\Delta^2=I-\Delta^2, \]

\[ \int\tilde n\,d^3r=N-\mathrm{Tr}[(I-S)^2]. \tag{3} \]

The terms linear in \(\Delta\) cancel identically. Nothing here assumed small \(\Delta\) or linear independence. The sign follows from Hermiticity, \(\Delta_{ji}=\Delta_{ij}^*\):

\[ \mathrm{Tr}\,\Delta^2=\sum_{ij}\Delta_{ij}\Delta_{ji}=\sum_{ij}|\Delta_{ij}|^2=\sum_i(1-S_{ii})^2+2\sum_{i<j}|S_{ij}|^2\ \ge 0. \tag{4} \]

A sum of squares vanishes only if every term does, so the charge equals \(N\) only for \(S=I\) and is smaller otherwise. This deficit is what the energy functional of the method penalizes: its term \(\eta\,(2N-2\int\tilde n)\), with \(\eta\) an energy parameter, equals \(2\eta\,\mathrm{Tr}\,\Delta^2\) for a closed shell by (3). The band-energy term \(2\sum_{ij}Q_{ij}\langle\psi_j|H|\psi_i\rangle\) changes as well, so the net penalty needs \(\eta\) above the orbital energy: for one doubly occupied orbital \(\sqrt{s}\,\varphi\), with \(\varphi\) normalized and \(\langle\varphi|H|\varphi\rangle=\lambda\) for a fixed \(H\), the two terms add to \(2s(2-s)\lambda+2\eta(1-s)^2=2\lambda+2(\eta-\lambda)(1-s)^2\).

### Normalized orbitals

Normalization removes only the first sum in (4). Take two real normalized orbitals with overlap \(t\). Then \(Q_{11}=Q_{22}=2-1=1\) and \(Q_{12}=Q_{21}=-t\), so

\[ \tilde n=\psi_1^2+\psi_2^2-2t\,\psi_1\psi_2,\qquad \int\tilde n=1+1-2t\cdot t=2-2t^2. \]

The charge leaves through the cross term, which your count of one electron per orbital omits. As a concrete case take \(\psi_{1,2}=(2\alpha/\pi)^{1/4}e^{-\alpha(x\pm d/2)^2}\). The exponents add to \(-2\alpha x^2-\alpha d^2/2\), and \((2\alpha/\pi)^{1/2}\int e^{-2\alpha x^2}dx=1\), so \(t=e^{-\alpha d^2/2}\). With \(\alpha=0.50\) bohr\(^{-2}\) and \(d=3.0349\) bohr, \(t=0.100\). The loss is \(2(0.100)^2=0.0200\) e, and direct quadrature of \(\tilde n\) gives 1.9800 e.

### Norms larger than one, and occupations

Diagonalize \(S=U\,\mathrm{diag}(s_k)\,U^\dagger\) with \(U\) unitary, and set \(u_k=\sum_i\psi_iU_{ik}\). Then

\[ \langle u_k|u_l\rangle=\sum_{ij}U_{ik}^*S_{ij}U_{jl}=s_k\delta_{kl}, \]

which also shows \(s_k\ge0\). The same \(U\) diagonalizes \(Q\): \(Q_{ij}=\sum_kU_{ik}(2-s_k)U_{jk}^*\). Inserting this in the definition gives \(\tilde n=\sum_k(2-s_k)|u_k|^2\). For \(s_k>0\) write \(u_k=\sqrt{s_k}\,\hat u_k\) with \(\hat u_k\) orthonormal; for \(s_k=0\), \(u_k\) is the zero function and drops out. Hence

\[ \tilde n(\mathbf r)=\sum_kf_k|\hat u_k(\mathbf r)|^2,\qquad f_k=s_k(2-s_k)=1-(1-s_k)^2. \tag{5} \]

The occupation \(f_k\) is a parabola in \(s_k\) with its maximum, 1, at \(s_k=1\). An oversized orbital brings a factor \(s_k>1\), but the weight \(2-s_k<1\) overcorrects it, so departures in either direction lower \(f_k\). One orbital of squared norm 1.2 holds \(1.2\times0.8=0.96\) e, and one of squared norm 0.8 holds \(0.8\times1.2=0.96\) e. The two Gaussians have \(s=0.900\) and \(1.100\), both with \(f=0.990\).

The extremes obey (3) too. The same normalized orbital taken twice has \(t=1\), and \(2-2t^2\) gives zero charge. For \(s_k>2\) the occupation is negative: squared norm 2.5 gives \(2.5\times(-0.5)=-1.25\) e. The identity survives there, but \(\tilde n\) then contains a negative occupation and can be negative in space (for the single orbital it is nowhere positive), and the series for \(S^{-1}\) diverges.

The loss is also local. For independent orbitals \((S^{-1})_{ij}=\sum_kU_{ik}s_k^{-1}U_{jk}^*\) gives \(n_P=\sum_k|u_k|^2/s_k=\sum_k|\hat u_k|^2\), so

\[ n_P(\mathbf r)-\tilde n(\mathbf r)=\sum_k(1-s_k)^2|\hat u_k(\mathbf r)|^2\ \ge0 \quad\text{at every point.} \tag{6} \]

The comparison is with the projector on the space spanned by the same \(\psi_i\), not with the true ground-state density.

### Second order in what

In \(\Delta\) the loss is exactly quadratic. In the error of the orbitals it is at least quadratic. Let \(\psi_j=\varphi_j+\varepsilon\chi_j\) with \(\varphi_j\) orthonormal and \(\varepsilon\) real, and define \(A_{ij}=\langle\varphi_i|\chi_j\rangle\), \(B_{ij}=\langle\chi_i|\chi_j\rangle\). Since \(\langle\chi_i|\varphi_j\rangle=A_{ji}^*=(A^\dagger)_{ij}\),

\[ S=I+\varepsilon(A+A^\dagger)+\varepsilon^2B,\qquad -\Delta=\varepsilon G+\varepsilon^2B,\qquad G=A+A^\dagger. \]

Squaring gives \(\Delta^2=\varepsilon^2G^2+\varepsilon^3(GB+BG)+\varepsilon^4B^2\), and \(\mathrm{Tr}(BG)=\mathrm{Tr}(GB)\), so exactly

\[ \text{loss}=c_2\varepsilon^2+c_3\varepsilon^3+c_4\varepsilon^4,\qquad c_2=\mathrm{Tr}\,G^2,\quad c_3=2\,\mathrm{Tr}(GB),\quad c_4=\mathrm{Tr}\,B^2. \tag{7} \]

If \(G=0\), both \(c_2\) and \(c_3\) vanish and the loss is \(\varepsilon^4\,\mathrm{Tr}B^2\). This happens when the \(\chi_j\) are orthogonal to all \(\varphi_i\) (\(A=0\)), and, more generally, when \(A\) is anti-Hermitian: the part of the perturbation inside the span of the \(\varphi_i\) is then, to first order, a unitary mixing of them. For three oscillator eigenfunctions with random complex perturbations, halving \(\varepsilon\) gave the exponents 2.002 in general and 4.000 in both special cases. By (7) the general exponent differs from 2 by a term of order \(\varepsilon c_3/c_2\).

### When "always" fails

First, it depends on the truncation order. Equations (1) and (2) give

\[ \int n_K\,d^3r=N-\mathrm{Tr}\,\Delta^{K+1}=N-\sum_k(1-s_k)^{K+1}. \tag{8} \]

For odd \(K\) the power is even and charge is lost whenever \(S\neq I\). For even \(K\) each term has the sign of \(1-s_k\). One orbital of squared norm 1.2 holds 1.2000, 0.9600, 1.0080 and 0.9984 e for \(K=0,1,2,3\), gaining at even orders; squared norm 0.8 gives 0.8000, 0.9600, 0.9920 and 0.9984 e. The case \(K=0\), \(Q_0=I\), has charge \(\mathrm{Tr}\,S\), wrong at first order in \(\Delta\). For normalized orbitals that total is exactly \(N\), but the occupations are \(s_k\), so \(n_P-n_0=\sum_k(1-s_k)|\hat u_k|^2\) is still first order. It integrates to zero, so it either takes both signs or vanishes everywhere. The second case includes \(S=I\), but also special sets such as two \(\hat u_k\) with equal \(|\hat u_k|^2\) (the complex pair \(p_\pm\)) and \(s_1+s_2=2\).

Second, the ceiling is the number of orbitals. Schemes with \(M\) orbitals for fewer electrons per spin have charge \(M-\mathrm{Tr}\,\Delta^2\), which can exceed the electron number. Three nearly orthonormal orbitals (\(\varepsilon=0.01\)) hold 2.9960 e, too much if they are meant for two electrons per spin.

### A molecular example: atom-truncated orbitals in LiF

To reach linear scaling, orbital minimization confines each orbital to a region, and confinement in general spoils orthogonality. I imitate this for the LiF molecule at the restricted Hartree–Fock level in the cc-pVDZ basis (28 functions), at a round bond length of 3.0 bohr (1.5875 Å), where \(E=-106.945\) hartree and \(N=6\). Orbitals 1–4 are \(\sigma\), and 5 and 6 are the degenerate \(\pi\) pair. Orbital 2 has Mulliken population 0.9979 on Li and is assigned to Li; the others have at most 0.0634 there and are assigned to F. The coefficients on the other atom are set to zero. These are canonical orbitals that are cut and not re-optimized, so the losses below are larger than those of the method itself: minimizing its functional with the same confinement and the Fock operator held fixed gives 0.017, 0.013 and 0.006 e per spin for \(\eta=0\), 1 and 10 hartree. Overlaps come from analytic integrals and charges from quadrature of the density on a real-space grid. Five decimals are kept to test the identity, not as a physical prediction. Cutting basis coefficients depends strongly on the basis: from cc-pVDZ to cc-pVTZ to aug-cc-pVTZ the raw loss per spin goes from 0.051 to 0.064 to 0.075 e, the renormalized loss from 0.024 to 0.034 to 0.071 e, and \(E\) from \(-106.945\) to \(-106.980\) to \(-106.983\) hartree; in the two larger sets the largest \(S_{ii}\) is slightly above one.

**Raw truncation.** The squared norms \(S_{ii}\) are 0.99973, 0.99647, 0.93765, 0.96117, 0.89328, 0.89328. The diagonal sum in (4), in which orbital 1 is negligible, is

\[ 0.00353^2+0.06235^2+0.03883^2+2(0.10672)^2=0.00001+0.00389+0.00151+0.02278=0.02819 . \]

Truncation by atom keeps each orbital's symmetry about the axis, so the \(\pi\) orbitals stay orthogonal to each other and to the \(\sigma\) orbitals. The six \(\sigma\)–\(\sigma\) overlaps contribute 0.02250. The loss is \(0.02819+0.02250=0.05069\) e, so (3) predicts 5.94931 e per spin, which is the grid value. For both spins 0.101 e is missing, 0.845 % of the electron number. With \(Q_0=I\) the charge is 5.68156 e, a deficit about six times larger in this basis (about three times in aug-cc-pVDZ and aug-cc-pVTZ).

**Renormalized truncation.** Dividing each orbital by its norm removes the diagonal sum. Since the norms were below one, it enlarges the overlaps slightly, for example \(S_{24}=-0.09249/\sqrt{0.99647\times0.96117}=-0.0945\). The overlaps are \(S_{24}=-0.09450\), \(S_{23}=0.04167\), \(S_{34}=0.03401\), \(S_{13}=-0.00508\), \(S_{14}=0.00326\), \(S_{12}=0.00016\), where each single sign depends on the phase choice but the sign of a loop product such as \(S_{23}S_{34}S_{24}\) does not. Then

\[ 2\,(0.00893+0.00174+0.00116+0.00003+0.00001+0.00000)\approx0.0237, \]

and unrounded the loss is 0.02372 e. The eigenvalues 0.88119, 0.99959, 1, 1, 1.02429, 1.09493 give the same result:

\[ 0.11881^2+0.02429^2+0.09493^2=0.01412+0.00059+0.00901=0.02372, \]

the eigenvalue 0.99959 adding nothing at this precision. The grid charge is 5.97628 e per spin, and both spins lose 0.047 e, 0.395 % of the electron number. The occupations lie between 0.98588 and 1.

Here \(Q_0=I\) gives the better total, 6.00000 e, but the worse density. Measured against the projector density, \(\int|n_0-n_P|\approx0.072\) e, while \(\int|\tilde n-n_P|=0.02372\) e. The latter equals the loss because, by (6), the difference never changes sign. At \(K=2\) the charge is 5.99919 e, a loss, because in (8) the positive cube \(0.11881^3=0.00168\) outweighs the negative ones, \(-0.09493^3-0.02429^3=-0.00087\). This sign depends on the basis: aug-cc-pVTZ gives 6.00049 e, a gain. At \(K=3\) the cc-pVDZ charge is 5.99972 e.

**Removing part of the tail.** Let \(\varphi\) be the Hartree–Fock orbitals and \(\chi\) minus their off-atom parts, so that \(\varepsilon\) is the fraction of the tail removed and \(\varepsilon=1\) is the raw truncation. Then \(c_2=0.06381\), \(c_3=-0.01450\), \(c_4=0.00138\) e. At \(\varepsilon=1\), (7) gives \(0.06381-0.01450+0.00138=0.05069\) e. At \(\varepsilon=0.5\) it gives \(0.01595-0.00181+0.00009=0.01423\) e, and at \(\varepsilon=0.25\), 0.00377 e; all three match the grid. Successive halvings reduce the loss by factors of 3.56 and 3.78 (from the polynomial, before rounding the losses), approaching the quadratic value 4. The pure \(c_2\varepsilon^2\) term overestimates the full loss, 0.00399 against 0.00377 e at \(\varepsilon=0.25\), because \(c_3<0\). Part of that sign can be derived: at \(\varepsilon=1\), \(G_{ii}=S_{ii}-1-B_{ii}\) is negative since \(S_{ii}<1\) and \(B_{ii}\ge0\), so no diagonal product \(G_{ii}B_{ii}\) in \(\mathrm{Tr}(GB)\) is positive. The sign of the off-diagonal products is not fixed by this argument.

The numerical check tests (3) symbolically for a general Hermitian \(3\times3\) overlap, (7) and (8) against quadrature, and the occupations in (5) and the inequality in (6) for LiF.

## Table of computed values

```
Two Gaussians: alpha = 0.50 bohr^-2, distance = 3.0349 bohr, overlap = 0.100
  eigenvalues of S: 0.900 1.100 ; occupations: 0.990 0.990
  charge = 1.9800 e per spin, loss = 0.0200 e per spin
Same orbital twice (N=2): charge = 0.0000 e
One orbital, norm^2 = 2.5: charge K=1 = -1.2500 e
One orbital, norm^2 = 1.2: charge K=0..3 = 1.2000 0.9600 1.0080 0.9984 e
One orbital, norm^2 = 0.8: charge K=0..3 = 0.8000 0.9600 0.9920 0.9984 e
Power of eps in loss (general, orthogonal, anti-Hermitian): 2.002 4.000 4.000
Three nearly orthonormal orbitals, eps = 0.01: charge = 2.9960 e
LiF RHF/cc-pVDZ: R = 3.0 bohr = 1.5875 angstrom, E = -106.945158 hartree
N = 6 orbitals per spin, 28 basis functions, 116824 grid points
orbital energies (hartree): -26.1115 -2.4477 -1.3693 -0.4856 -0.4613 -0.4613
types: sigma sigma sigma sigma pi pi
Mulliken population on Li: 0.0001 0.9979 0.0344 0.0287 0.0634 0.0634
-- raw truncation
  S_ii: 0.99973 0.99647 0.93765 0.96117 0.89328 0.89328
  S_ij: S12=0.00016 S13=-0.00492 S14=0.00319 S23=0.04028 S24=-0.09249 S34=0.03229
  eigenvalues s: 0.85380 0.89328 0.89328 0.96725 1.00003 1.07393
  occupations s(2-s): 0.97863 0.98861 0.98861 0.99893 1.00000 0.99453
  Tr(I-S)^2 = 0.05069 e (diagonal 0.02819, off-diagonal 0.02250)
  grid charge per spin K=0..3: 5.68156 5.94931 5.99481 5.99925 e
  formula charge per spin K=0..3: 5.68156 5.94931 5.99481 5.99925 e
  projector charge = 6.00000 e; both spins K=1: 11.89861 e, loss 0.10139 e (0.845 %)
  int|n_0-n_P| = 0.32918 e, int|n_1-n_P| = 0.05069 e
-- renormalized truncation
  S_ii: 1.00000 1.00000 1.00000 1.00000 1.00000 1.00000
  S_ij: S12=0.00016 S13=-0.00508 S14=0.00326 S23=0.04167 S24=-0.09450 S34=0.03401
  eigenvalues s: 0.88119 0.99959 1.00000 1.00000 1.02429 1.09493
  occupations s(2-s): 0.98588 1.00000 1.00000 1.00000 0.99941 0.99099
  Tr(I-S)^2 = 0.02372 e (diagonal 0.00000, off-diagonal 0.02372)
  grid charge per spin K=0..3: 6.00000 5.97628 5.99919 5.99972 e
  formula charge per spin K=0..3: 6.00000 5.97628 5.99919 5.99972 e
  projector charge = 6.00000 e; both spins K=1: 11.95256 e, loss 0.04744 e (0.395 %)
  int|n_0-n_P| = 0.07155 e, int|n_1-n_P| = 0.02372 e
-- fraction eps of the tail removed: c2 = 0.06381, c3 = -0.01450, c4 = 0.00138 e
  eps = 1.00: grid loss = 0.05069 e, polynomial = 0.05069 e, c2 eps^2 = 0.06381 e
  eps = 0.50: grid loss = 0.01423 e, polynomial = 0.01423 e, c2 eps^2 = 0.01595 e
  eps = 0.25: grid loss = 0.00377 e, polynomial = 0.00377 e, c2 eps^2 = 0.00399 e
```
